# Unstable steady thickness and runaway growth of a fluorocarbon film: a program that tests the result

```python
"""
Film growth with constant deposition and ion removal attenuated by the film.

Interface-driven removal:  dh/dt = D - R0*exp(-h/lam), with h >= 0.
Claim: h_star = lam*ln(R0/D) is an UNSTABLE threshold. Thinner films clear,
thicker films grow without limit; a bare surface is buried if D > R0.

Contrast, removal by energy deposited in the film:
    dh/dt = D - Rm*(1 - exp(-h/lam)).
Claim: h_stable = -lam*ln(1 - D/Rm) is stable for D < Rm.

h: thickness (nm); D: deposition rate (nm/s); lam: attenuation length (nm);
R0: removal rate on a bare surface (nm/s); Rm: thick-film removal rate (nm/s).
Surfaces A and B are model surfaces with different R0 and bare etch rates.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

lam = 1.5
D = 0.5
R0_A, R0_B = 2.0, 0.3
etch_A, etch_B = 3.0, 1.0
Rm = 2.0
process_time = 60.0
thin_film, thick_film = 1.9, 2.3
seed_film = 1.0
OPTIONS = dict(method="DOP853", rtol=1e-10, atol=1e-12)


def interface_growth(h, dep, removal):
    return dep - removal * np.exp(-h / lam)


def deposited_energy_growth(h, dep, removal):
    return dep - removal * (1.0 - np.exp(-h / lam))


def integrate_thickness(law, h0, duration, dep, removal):
    sol = solve_ivp(lambda t, y: [law(y[0], dep, removal)],
                    (0.0, duration), [h0], **OPTIONS)
    assert sol.success
    return sol.y[0, -1]


def fate(h0, dep, removal):
    """Integrate until the film clears or becomes very thick."""
    def cleared(t, y):
        return y[0]

    def buried(t, y):
        return y[0] - 12.0

    cleared.terminal = True
    buried.terminal = True
    sol = solve_ivp(lambda t, y: [interface_growth(y[0], dep, removal)],
                    (0.0, 1000.0), [h0], events=[cleared, buried], **OPTIONS)
    assert sol.status == 1, "film neither cleared nor ran away"
    return len(sol.t_events[1]) > 0, sol.t[-1]


def bisect_outcome(runs_away, low, high):
    assert not runs_away(low) and runs_away(high)
    for _ in range(26):
        middle = 0.5 * (low + high)
        if runs_away(middle):
            high = middle
        else:
            low = middle
    return 0.5 * (low + high)


def clipped_evolution(h0, dep, removal, duration, dt=0.005):
    """Explicit steps in which the thickness cannot become negative."""
    h = h0
    for _ in range(int(round(duration / dt))):
        h = max(0.0, h + dt * interface_growth(h, dep, removal))
    return h


def thickness_formula(t, h0, dep, removal):
    ratio = removal / dep
    return lam * np.log(ratio + (np.exp(h0 / lam) - ratio)
                        * np.exp(dep * t / lam))


# Threshold thickness and threshold deposition rate, found from outcomes.
h_star = lam * np.log(R0_A / D)
h_star_numeric = bisect_outcome(lambda h: fate(h, D, R0_A)[0], 0.1, 8.0)
assert abs(h_star_numeric - h_star) < 1e-6
D_critical = R0_A * np.exp(-seed_film / lam)
D_critical_numeric = bisect_outcome(
    lambda dep: fate(seed_film, dep, R0_A)[0], 0.2, 3.0)
assert abs(D_critical_numeric - D_critical) < 1e-6

# Exponential departure from the stationary thickness.
offset, short_time = 1e-5, 3.0
departed = integrate_thickness(interface_growth, h_star + offset,
                               short_time, D, R0_A) - h_star
departure_rate = np.log(departed / offset) / short_time
assert abs(departure_rate - D / lam) < 1e-4

# Full time law on both sides of the threshold, and the clearing time.
for h0, t in [(thin_film, 3.0), (thick_film, 10.0), (thick_film, 30.0)]:
    numeric = integrate_thickness(interface_growth, h0, t, D, R0_A)
    assert abs(numeric - thickness_formula(t, h0, D, R0_A)) < 1e-6
ratio_A = R0_A / D
clear_time = lam / D * np.log((ratio_A - 1.0)
                              / (ratio_A - np.exp(thin_film / lam)))
ran_away, clear_time_numeric = fate(thin_film, D, R0_A)
assert not ran_away
assert abs(clear_time_numeric - clear_time) < 1e-6

# Runaway ends as linear growth with a constant offset.
late_offset = lam * np.log(np.exp(thick_film / lam) - ratio_A)
late_h = integrate_thickness(interface_growth, thick_film, 60.0, D, R0_A)
assert abs(late_h - D * 60.0 - late_offset) < 1e-6

# Bare surfaces, return to the bare state, and the marginal case.
assert clipped_evolution(0.0, 0.98 * R0_A, R0_A, 60.0) == 0.0
assert clipped_evolution(0.0, 1.02 * R0_A, R0_A, 60.0) > 10.0
assert clipped_evolution(thin_film, D, R0_A, 60.0) == 0.0
assert clipped_evolution(0.0, R0_A, R0_A, 60.0) == 0.0
assert fate(0.05, R0_A, R0_A)[0]

# Selectivity: A remains bare while B is buried and its etching stops.
assert clipped_evolution(0.0, D, R0_A, process_time) == 0.0


def film_and_loss(duration):
    def rates(t, y):
        return [interface_growth(y[0], D, R0_B),
                etch_B * np.exp(-y[0] / lam)]
    sol = solve_ivp(rates, (0.0, duration), [0.0, 0.0], **OPTIONS)
    assert sol.success
    return sol.y[:, -1]


h_B = thickness_formula(process_time, 0.0, D, R0_B)
h_B_numeric, loss_B_numeric = film_and_loss(process_time)
assert abs(h_B_numeric - h_B) < 1e-6
loss_B_5s = etch_B / R0_B * (D * 5.0 - thickness_formula(5.0, 0.0, D, R0_B))
assert abs(film_and_loss(5.0)[1] - loss_B_5s) < 1e-6
loss_B = etch_B / R0_B * (D * process_time - h_B)
assert abs(loss_B_numeric - loss_B) < 1e-6
loss_limit = -etch_B * lam / R0_B * np.log(1.0 - R0_B / D)
assert abs(film_and_loss(200.0)[1] - loss_limit) < 1e-6
depth_A = etch_A * process_time

# Stable contrast: energy fraction by quadrature, then root and dynamics.


def energy_fraction(h):
    return quad(lambda z: np.exp(-z / lam) / lam, 0.0, h)[0]


h_stable = -lam * np.log(1.0 - D / Rm)
h_root = brentq(lambda h: D - Rm * energy_fraction(h), 0.0, 10.0)
assert abs(h_root - h_stable) < 1e-8
for start in (0.0, 5.0):
    final = integrate_thickness(deposited_energy_growth, start, 40.0, D, Rm)
    assert abs(final - h_stable) < 1e-6
kick = 1e-4
remaining = integrate_thickness(deposited_energy_growth, h_stable + kick,
                                1.0, D, Rm) - h_stable
relaxation_rate = -np.log(remaining / kick)
assert abs(relaxation_rate - (Rm - D) / lam) < 1e-3
h_marginal = lam * np.log(1.0 + Rm * process_time / lam)
h_marginal_numeric = integrate_thickness(deposited_energy_growth, 0.0,
                                         process_time, Rm, Rm)
assert abs(h_marginal_numeric - h_marginal) < 1e-6
D_high = 1.1 * Rm
h_100 = integrate_thickness(deposited_energy_growth, 0.0, 100.0, D_high, Rm)
h_200 = integrate_thickness(deposited_energy_growth, 0.0, 200.0, D_high, Rm)
assert abs((h_200 - h_100) / 100.0 - (D_high - Rm)) < 1e-4

bohr_nm = constants.physical_constants["Bohr radius"][0] * 1e9


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Attenuation length", lam, "nm", 2)
show("Deposition rate", D, "nm/s", 2)
show("Bare removal rate, surface A", R0_A, "nm/s", 2)
show("Bare removal rate, surface B", R0_B, "nm/s", 2)
show("Bare etch rate, surface A", etch_A, "nm/s", 2)
show("Bare etch rate, surface B", etch_B, "nm/s", 2)
show("Ratio R0/D, surface A", ratio_A, "", 2)
show("Threshold thickness on A, formula", h_star, "nm")
show("Threshold thickness on A, bisection", h_star_numeric, "nm")
show("Threshold thickness on A", h_star / bohr_nm, "bohr", 2)
show("Departure rate D/lam, formula", D / lam, "1/s")
show("Departure rate, integration", departure_rate, "1/s")
show("Seed film for critical deposition", seed_film, "nm", 2)
show("Critical deposition rate, formula", D_critical, "nm/s")
show("Critical deposition rate, bisection", D_critical_numeric, "nm/s")
show("Thin initial film on A", thin_film, "nm", 2)
show("Its thickness after 3 s",
     thickness_formula(3.0, thin_film, D, R0_A), "nm")
show("Its clearing time, formula", clear_time, "s")
show("Its clearing time, integration", clear_time_numeric, "s")
show("Thick initial film on A", thick_film, "nm", 2)
show("Its thickness after 10 s",
     thickness_formula(10.0, thick_film, D, R0_A), "nm")
show("Its thickness after 30 s",
     thickness_formula(30.0, thick_film, D, R0_A), "nm")
show("Its late offset h - D*t", late_offset, "nm")
show("Process time", process_time, "s", 1)
show("Film on B after process", h_B, "nm")
show("Etched depth of B after 5 s", loss_B_5s, "nm")
show("Etched depth of B after process", loss_B, "nm")
show("Limiting etched depth of B, formula", loss_limit, "nm")
show("Etched depth of A after process", depth_A, "nm", 1)
show("Depth ratio A:B after process", depth_A / loss_B, "", 2)
show("Ratio of bare etch rates A:B", etch_A / etch_B, "", 2)
show("Contrast model, thick-film removal rate", Rm, "nm/s", 2)
show("Contrast model, stable thickness", h_stable, "nm")
show("Contrast model, stable thickness", h_stable / bohr_nm, "bohr", 3)
show("Contrast model, relaxation rate formula", (Rm - D) / lam, "1/s")
show("Contrast model, relaxation rate integrated", relaxation_rate, "1/s")
show("Contrast model, D = Rm, film after process", h_marginal, "nm")
show("Contrast model, higher deposition rate", D_high, "nm/s", 2)
show("Its late growth rate, integration", (h_200 - h_100) / 100.0, "nm/s")
print("finished without a failed check")
```

Output:

```
Attenuation length: 1.50 nm
Deposition rate: 0.50 nm/s
Bare removal rate, surface A: 2.00 nm/s
Bare removal rate, surface B: 0.30 nm/s
Bare etch rate, surface A: 3.00 nm/s
Bare etch rate, surface B: 1.00 nm/s
Ratio R0/D, surface A: 4.00
Threshold thickness on A, formula: 2.0794 nm
Threshold thickness on A, bisection: 2.0794 nm
Threshold thickness on A: 39.30 bohr
Departure rate D/lam, formula: 0.3333 1/s
Departure rate, integration: 0.3333 1/s
Seed film for critical deposition: 1.00 nm
Critical deposition rate, formula: 1.0268 nm/s
Critical deposition rate, bisection: 1.0268 nm/s
Thin initial film on A: 1.90 nm
Its thickness after 3 s: 1.5305 nm
Its clearing time, formula: 5.6847 s
Its clearing time, integration: 5.6847 s
Thick initial film on A: 2.30 nm
Its thickness after 10 s: 4.6202 nm
Its thickness after 30 s: 14.3159 nm
Its late offset h - D*t: -0.6845 nm
Process time: 60.0 s
Film on B after process: 28.6256 nm
Etched depth of B after 5 s: 3.3342 nm
Etched depth of B after process: 4.5815 nm
Limiting etched depth of B, formula: 4.5815 nm
Etched depth of A after process: 180.0 nm
Depth ratio A:B after process: 39.29
Ratio of bare etch rates A:B: 3.00
Contrast model, thick-film removal rate: 2.00 nm/s
Contrast model, stable thickness: 0.4315 nm
Contrast model, stable thickness: 8.155 bohr
Contrast model, relaxation rate formula: 1.0000 1/s
Contrast model, relaxation rate integrated: 1.0000 1/s
Contrast model, D = Rm, film after process: 6.5917 nm
Contrast model, higher deposition rate: 2.20 nm/s
Its late growth rate, integration: 0.2000 nm/s
finished without a failed check
```
